\section*{Reducing the Liechtenstein DFT+U Functional to the Dudarev Form}

\section{The decision in the input file}

A DFT+U calculation on an oxide semiconductor needs a choice of functional as well as a value of $U$. Suppose that one set of energies for Cu$_2$O was computed with the Liechtenstein functional at $U=6$ eV and $J=0$, and that further structures are to be computed with the Dudarev functional. If the two functionals are the same at these settings, the energies may be combined in one formation energy. If they are not, the earlier runs must be repeated.

They are the same under stated conditions: the Dudarev parameter is $U_{\rm eff}=6$ eV, the interaction keeps its monopole part alone, the double counting is the fully localized one with $J=0$, and both calculations use the same projectors and the same spin-polarized parent functional. The total energy is
\begin{equation}
E=E_{\rm DFT}+E_U,\qquad E_U=E_{\rm int}-E_{\rm dc},
\end{equation}
so with a common $E_{\rm DFT}$ it is enough to compare $E_U$.

\section{One orbital}

Take a single orbital with occupations $n_\uparrow$ and $n_\downarrow$, and $N=n_\uparrow+n_\downarrow$. An electron does not repel itself, so in mean field the interaction energy is $E_{\rm int}=Un_\uparrow n_\downarrow$. The fully localized double counting at $J=0$ is the energy of $N$ electrons that repel in pairs,
\begin{equation}
E_{\rm dc}=\frac U2N(N-1).
\end{equation}
Since $N^2=n_\uparrow^2+n_\downarrow^2+2n_\uparrow n_\downarrow$,
\begin{align}
E_U&=Un_\uparrow n_\downarrow-\frac U2\left(n_\uparrow^2+n_\downarrow^2+2n_\uparrow n_\downarrow-n_\uparrow-n_\downarrow\right)\nonumber\\
&=\frac U2\sum_\sigma\left(n_\sigma-n_\sigma^2\right).
\end{align}
The opposite-spin product cancels. What remains is zero for occupations 0 and 1 and largest, $U/8$ per spin, at $n_\sigma=1/2$. The correction is a penalty on fractional occupation.

\section{A full shell}

\subsection{Mean-field energy}

Now take a shell of angular momentum $l$ with $d=2l+1$ orthonormal orbitals and collinear spin, so that no occupation element connects spin up with spin down. Define
\begin{equation}
n^\sigma_{ab}=\langle c^\dagger_{a\sigma}c_{b\sigma}\rangle,\qquad N_\sigma={\rm Tr}\,n^\sigma,\qquad N=N_\uparrow+N_\downarrow .
\end{equation}
The matrices are Hermitian and need not be diagonal. This matters in an amorphous film, where the local axes differ from site to site and no common set of axes diagonalizes them all. Let $(ab|cd)$ be the Coulomb integral with $\phi_a^*\phi_b$ for electron 1 and $\phi_c^*\phi_d$ for electron 2. The interaction operator is
\begin{equation}
\hat H=\frac12\sum_{\sigma\sigma'}\sum_{abcd}(ab|cd)\,c^\dagger_{a\sigma}c^\dagger_{c\sigma'}c_{d\sigma'}c_{b\sigma}.
\end{equation}
In mean field the four-operator average factorizes into $n^\sigma_{ab}n^{\sigma'}_{cd}-\delta_{\sigma\sigma'}n^\sigma_{ad}n^\sigma_{cb}$. Exchanging the names $b$ and $d$ in the second term gives the Liechtenstein interaction energy:
\begin{align}
E_{\rm int}=\frac12\sum_{\sigma}\sum_{abcd}\Big\{&(ab|cd)\,n^\sigma_{ab}n^{-\sigma}_{cd}\nonumber\\
&+\left[(ab|cd)-(ad|cb)\right]n^\sigma_{ab}n^\sigma_{cd}\Big\}.
\label{eq:int}
\end{align}
The double counting for general $J$ is
\begin{equation}
E_{\rm dc}=\frac U2N(N-1)-\frac J2\sum_\sigma N_\sigma(N_\sigma-1).
\label{eq:dc}
\end{equation}

\subsection{The monopole term}

With a common radial function $R(r)$, the expansion of the Coulomb interaction in Legendre polynomials gives
\begin{equation}
(ab|cd)=\sum_kF^k\!\int\!\!\int Y_a^*Y_b(\Omega_1)\,P_k(\cos\gamma)\,Y_c^*Y_d(\Omega_2)\,d\Omega_1d\Omega_2,
\label{eq:leg}
\end{equation}
where $\gamma$ is the angle between the two directions. The Slater integral $F^k$ is the radial average of $r_<^k/r_>^{k+1}$, times the Coulomb constant. In a solid the $F^k$ are treated as screened parameters, with $F^0=U$.

Keep $k=0$. Since $P_0=1$, the double integral splits into two overlaps, and
\begin{equation}
(ab|cd)=U\delta_{ab}\delta_{cd},\qquad (ad|cb)=U\delta_{ad}\delta_{cb}.
\end{equation}
The exchange element does not vanish when the higher multipoles are dropped. It removes the self-interaction. Its contraction is
\begin{equation}
\sum_{abcd}\delta_{ad}\delta_{cb}\,n^\sigma_{ab}n^\sigma_{cd}=\sum_{ab}n^\sigma_{ab}n^\sigma_{ba}={\rm Tr}(n^\sigma n^\sigma),
\end{equation}
while each direct contraction gives a product of traces. Hence
\begin{align}
E_{\rm int}&=\frac U2\sum_\sigma\left[N_\sigma N_{-\sigma}+N_\sigma^2-{\rm Tr}(n^\sigma n^\sigma)\right]\nonumber\\
&=\frac U2\left[N^2-\sum_\sigma{\rm Tr}(n^\sigma n^\sigma)\right],
\label{eq:mono}
\end{align}
because the spin sum of $N_\sigma N_{-\sigma}$ is $2N_\uparrow N_\downarrow$. Subtracting $\frac U2(N^2-N)$ and writing $N=\sum_\sigma{\rm Tr}\,n^\sigma$,
\begin{equation}
\boxed{E_U=\frac U2\sum_\sigma{\rm Tr}\left(n^\sigma-n^\sigma n^\sigma\right)}
\label{eq:main}
\end{equation}
This is the Dudarev correction, whose prefactor is $U_{\rm eff}/2$ with $U_{\rm eff}=U-J$, at $J=0$.

As a test, the integrals in Eq.~(\ref{eq:leg}) were done by quadrature over two spheres and contracted with 30 pairs of random complex Hermitian matrices for p, d and f shells. At $U=6$ eV the largest difference between the two sides of Eq.~(\ref{eq:main}) was $10^{-13}$ eV, which is rounding error.

\subsection{Potential}

Varying Eq.~(\ref{eq:main}) uses $\delta\,{\rm Tr}(nn)=2\sum_{ab}n_{ba}\delta n_{ab}$, where the factor 2 comes from the two equal factors in the product. Therefore
\begin{equation}
v^\sigma_{ab}=\frac{\partial E_U}{\partial n^\sigma_{ab}}=U\left(\frac12\delta_{ab}-n^\sigma_{ba}\right).
\label{eq:pot}
\end{equation}
The reversed indices on the right matter for complex matrices. In the basis that diagonalizes $n^\sigma$, an orbital of occupation $f$ is shifted by $U(1/2-f)$: a full one goes down by $U/2$ and an empty one up by $U/2$.

The two functionals agree for every $n^\sigma$, so their derivatives agree as well, and they have the same self-consistent solutions. If there are several solutions, two runs that start from different occupations may still end in different ones.

\section{What the penalty measures}

For the monopole interaction the operator itself is simple. Let $i$ and $j$ run over all spin orbitals. Then $c_i^\dagger c_j^\dagger c_jc_i=\hat n_i\hat n_j-\delta_{ij}\hat n_i$, and summing gives
\begin{equation}
\hat H_0=\frac U2\hat N(\hat N-1).
\end{equation}
The double counting is the same expression with $\hat N$ replaced by its mean. In the difference the linear terms cancel:
\begin{equation}
E_U=\frac U2\left(\langle\hat N^2\rangle-\langle\hat N\rangle^2\right)=\frac U2\sum_if_i(1-f_i).
\label{eq:var}
\end{equation}
Both equalities hold for an uncorrelated state, the kind assumed in the mean-field average, in which the natural orbitals are filled independently with probabilities $f_i$. The correction is thus $U/2$ times the variance of the electron number on the shell. Summing over all 1024 configurations of a d shell, for one random pair of occupation matrices, reproduced this energy to within $10^{-8}$ eV.

An atom with a definite filling of each natural orbital has no variance and no correction. In a solid, hybridization moves electrons in and out of the shell, and the functional charges $U/2$ per unit of variance for it.

\section{Where the conditions enter}

\subsection{What $J=0$ says about the multipoles}

The parameter $J$ is defined through an orbital average,
\begin{equation}
U-J=\frac1{d(d-1)}\sum_{ab}\left[(aa|bb)-(ab|ba)\right].
\label{eq:J}
\end{equation}
In the direct sum $\sum_a|Y_a|^2$ is constant over the sphere, so only $k=0$ survives and the sum is $d^2F^0$. In the exchange sum the addition theorem, $\sum_aY_a^*(\Omega_1)Y_a(\Omega_2)=\frac{d}{4\pi}P_l(\cos\gamma)$, is used twice:
\begin{equation}
\sum_{ab}(ab|ba)=\frac{d^2}{2}\sum_kF^k\int_{-1}^1P_l(x)^2P_k(x)\,dx .
\end{equation}
For $l=2$, $P_2^2=\frac15+\frac27P_2+\frac{18}{35}P_4$, and $\int P_k^2dx=2/(2k+1)$. The three integrals are $2/5$, $4/35$ and $4/35$, so the exchange sum is $5F^0+\frac{10}{7}(F^2+F^4)$. Equation~(\ref{eq:J}) becomes
\begin{equation}
U-J=\frac{20F^0-\frac{10}{7}(F^2+F^4)}{20}\;\Rightarrow\; J=\frac{F^2+F^4}{14}.
\end{equation}

The integrand of a bare $F^k$ is positive, so the unscreened $J$ of a d shell is positive. Setting $J=0$ is a choice of model. If $F^2$ and $F^4$ are built from $J$ with a fixed positive ratio, $J=0$ removes both, and the two conditions become one. If they are free inputs, $J=0$ is not sufficient. With $F^2=-F^4=8.47$ eV, a random pair of occupation matrices gave an energy that differed from the Dudarev value by more than $10^{-3}$ eV, which is enough for a counterexample.

\subsection{$J$ left in the double counting}

Suppose the multipoles are dropped but $J$ is kept in Eq.~(\ref{eq:dc}). The energy then differs from Eq.~(\ref{eq:main}) by
\begin{equation}
\Delta E=\frac J2\sum_\sigma N_\sigma(N_\sigma-1).
\label{eq:mismatch}
\end{equation}
This is a quadratic function of the total occupation of each spin. For $J>0$ it is positive when each spin holds more than one electron. A change of $U$ cannot absorb it, because Eq.~(\ref{eq:main}) vanishes whenever all orbitals are full or empty, while this term in general does not.

\subsection{Where $U-J$ comes from}

With $J$ and the multipoles both kept, the Dudarev form with $U-J$ appears as an average. Replace $n^\sigma$ by $u\,n^\sigma u^\dagger$ and average over all unitary $u$, independently for each spin. The average of $n_{ab}n_{cd}$ must be invariant under every $u$, so it has the form $\alpha\delta_{ab}\delta_{cd}+\beta\delta_{ad}\delta_{cb}$. Contracting it in the two possible ways gives
\begin{equation}
N_\sigma^2=\alpha d^2+\beta d,\qquad {\rm Tr}(n^\sigma n^\sigma)=\alpha d+\beta d^2,
\end{equation}
and the difference of the two is $(\alpha-\beta)d(d-1)$. The bracket in Eq.~(\ref{eq:int}) changes sign under $b\leftrightarrow d$. By Eq.~(\ref{eq:J}) its contractions with the two invariants are therefore $+d(d-1)(U-J)$ and $-d(d-1)(U-J)$. The averaged same-spin energy is
\begin{equation}
\frac12(U-J)\sum_\sigma\left[N_\sigma^2-{\rm Tr}(n^\sigma n^\sigma)\right].
\end{equation}
For opposite spins each matrix averages to $N_\sigma\delta_{ab}/d$, which gives $UN_\uparrow N_\downarrow$. The double counting can be regrouped as
\begin{equation}
E_{\rm dc}=UN_\uparrow N_\downarrow+\frac12(U-J)\sum_\sigma(N_\sigma^2-N_\sigma),
\end{equation}
and the subtraction leaves
\begin{equation}
\overline{E_U}=\frac{U-J}2\sum_\sigma{\rm Tr}(n^\sigma-n^\sigma n^\sigma).
\end{equation}
For a random d-shell case with $U=6$ eV and $J=1$ eV, 4000 pairs of random unitary $5\times5$ matrices, one for each spin, gave a mean of 4.6331 eV with a standard error of 0.0009 eV. The formula gives 4.6343 eV. These matrices are general mixings of the five orbitals, not rotations in space. A spatial rotation common to both spins leaves the full functional unchanged, and an average with the same $u$ for both spins does not in general give this formula.

The average discards the dependence on which orbitals are filled. Take two parallel d electrons in orbitals of definite $m$. The monopole functional gives zero for all ten pairs. The full functional at $J=1$ eV gives values from $-0.50$ to $+0.83$ eV, with mean zero. For an open shell, this spread can decide the orbital order.

\section{Worked case: the Cu 3d shell in Cu$_2$O}

Copper in Cu$_2$O sits between two oxygen neighbours on a line and has a nearly full d shell. The orbital along that line ($m=0$) can mix with Cu 4s and lose charge. The model takes $U=6$ eV and, for each spin, occupations 0.88 for $m=0$, 0.97 for $m=\pm1$ and 0.98 for $m=\pm2$. These are round values, not the result of a band calculation.

The total occupation is $N=2(0.88+2\times0.97+2\times0.98)=9.56$, and $\sum_\sigma{\rm Tr}(n^\sigma n^\sigma)=9.154$. Equation~(\ref{eq:mono}) and the double counting give
\begin{align}
E_{\rm int}&=3\,(9.56^2-9.154)=246.719\ {\rm eV},\\
E_{\rm dc}&=3\times9.56\times8.56=245.501\ {\rm eV},\\
E_U&=1.218\ {\rm eV}.
\end{align}
The Dudarev expression gives the same value directly, $3\,(9.56-9.154)=1.218$ eV. Keeping $J=1$ eV in the double counting alone adds, by Eq.~(\ref{eq:mismatch}), $4.78\times3.78=18.07$ eV. This error is large because it contains $J$ once for each pair of parallel spins, and a nearly full d shell has about nine such pairs per spin direction. It does not depend on $U$.

The potentials from Eq.~(\ref{eq:pot}) are $-2.28$, $-2.82$ and $-2.88$ eV for $|m|=0,1,2$. All d levels go down, and the axial orbital, which has the most holes, goes down least.

\subsection{Multipoles restored}

Now let $J=1$ eV, with $U$ and the occupations held fixed. A single-exponential 3d radial function has $F^4/F^2=0.652$, which gives $F^2=8.47$ eV and $F^4=5.53$ eV.

\begin{center}
\begin{tabular}{lccc}
Quantity (eV) & $J=0$ & full, $J=1$ & $U_{\rm eff}=5$\\
$E_U$ & 1.218 & 1.029 & 1.015\\
$v$, $m=0$ & $-2.28$ & $-2.03$ & $-1.90$\\
$v$, $|m|=1$ & $-2.82$ & $-2.41$ & $-2.35$\\
$v$, $|m|=2$ & $-2.88$ & $-2.28$ & $-2.40$
\end{tabular}
\end{center}

The $J=0$ energy is 18\% above the full one. The choice $U_{\rm eff}=U-J$ brings the energy within about 1\% of the full value, but the potentials still differ by up to 0.13 eV. The order changes too: the full functional lowers $|m|=1$ most, and both monopole forms lower $|m|=2$ most. This reversal belongs to the chosen inputs. The monopole order comes from the assumed difference of 0.01 between the two occupations, and the reversal sets in only for $J$ above about 0.3 eV. Agreement in energy at one set of occupations does not imply agreement in level positions.

\subsection{Projectors and relaxation}

If the projectors capture 95\% of each occupation, with the electronic state unchanged, $E_U$ rises from 1.22 to 2.46 eV. In terms of holes $h=1-f$, the penalty is $\frac U2\sum(h-h^2)$, so near full filling it follows the number of holes. That number goes from 0.44 to 0.92, although no electron has moved. Equal $U$ with different projectors therefore does not define equal functionals.

The occupations also respond to the potential. Let the axial d orbital couple by $-t$ to an s level $\Delta=8$ eV above it. The lower eigenstate has d weight
\begin{equation}
f=\frac12\left[1+\frac{\Delta}{\sqrt{\Delta^2+4t^2}}\right],
\end{equation}
and $f=0.88$ requires $t=3.42$ eV. This is a fit to the chosen occupation, not a coupling taken from a calculation on Cu$_2$O. With the +U potential $v$ on the d level, $\Delta$ becomes $\Delta-v$. Iterating to self-consistency gives $f=0.919$, $v=-2.51$ eV and $E_U=1.03$ eV, 15\% below the starting value. Direct minimization of the model energy gives the same occupation to within $10^{-6}$. The other occupations were held fixed here, and the parent functional was not allowed to respond.

\subsection{Beside the real film}

Cu$_2$O is a p-type oxide with a gap of roughly 2 eV. The linear coordination and the nearly full d shell of the model match it, although the Cu site has only threefold symmetry about the O--Cu--O axis, so $|m|=1$ and $|m|=2$ can mix and $|m|$ is an approximate label; $U$ and the occupations are plausible in size but depend on the projectors. For the inputs chosen here, a projector that misses 5\% of each occupation doubles the correction, while $J$ and relaxation change it by 15 to 20\% each. This order is not general. A projector that misses only 1\% changes the correction by about 20\%, and relaxation changes it by more than 20\% if $\Delta=5$ eV and $t$ is fitted again to the same starting occupation. Spin-orbit coupling breaks the collinear assumption. The monopole identity still holds if both functionals keep the occupation elements between spin up and spin down and the trace runs over all spin orbitals, but not if one of them drops these elements. For a rough 3d constant of 0.1 eV a free d level splits by $2.5\times0.1=0.25$ eV, which is not negligible beside the 0.6 eV spread of the potentials. For a gap $E_g=2$ eV, the thermal factor $\exp(-E_g/2k_BT)$ at 300 K is about $10^{-17}$, and a slightly larger gap makes it smaller still, so thermal excitation across the gap can be ignored here. Holes from acceptors in a real film are outside the model.

For the decision at the start, the runs can be combined if $U_{\rm eff}$ equals the earlier $U$, the earlier $J$ and multipoles were zero, the earlier double counting was the fully localized one, and the projectors and parent functional are unchanged. The other numerical settings must be compatible as well, and the final occupations should be checked, because two runs with the same functional can converge to different solutions with different energies. The numerical output lists the values behind this case.

\section*{Computed values}
\begin{verbatim}
Input U = 6.00 eV; J for neglected-effect tests = 1.00 eV
Input occupation per spin, |m|=0: 0.88
Input occupation per spin, |m|=1: 0.97
Input occupation per spin, |m|=2: 0.98
Largest identity error, 30 random p,d,f cases = 9.6e-14 eV
Total d occupation N = 9.56 electrons
Sum over spins of Tr(n n) = 9.1540
Monopole interaction energy = 246.7188 eV
Double counting, J=0 = 245.5008 eV
Liechtenstein correction, monopole, J=0 = 1.2180 eV
Dudarev correction, U_eff=U = 1.2180 eV
Number variance of the d shell = 0.4060
Monopole potential, |m|=0: -2.280 eV
Monopole potential, |m|=1: -2.820 eV
Monopole potential, |m|=2: -2.880 eV
F4/F2 of single-exponential 3d function = 0.6522
F2 = 8.474 eV; F4 = 5.526 eV (at J above)
Full Liechtenstein correction with J = 1.0287 eV
Dudarev correction, U_eff=U-J = 1.0150 eV
|m|=0 potential: full -2.025 eV, U-J form -1.900 eV
|m|=1 potential: full -2.410 eV, U-J form -2.350 eV
|m|=2 potential: full -2.277 eV, U-J form -2.400 eV
Error if J stays only in double counting = 18.068 eV
Two parallel d electrons, full: lowest -0.496 eV
Two parallel d electrons, full: highest 0.827 eV
Two parallel d electrons, monopole: max size 6.2e-15 eV
Rotation average, random case = 4.6331 eV
Its standard error = 0.0009 eV
U-J Dudarev value, same random case = 4.6343 eV
Projector capture fraction = 0.95
Correction with that projector = 2.4615 eV
Input s-d level separation = 8.00 eV
s-d coupling matched to m=0 occupation = 3.421 eV
Relaxed m=0 occupation per spin = 0.9191
Relaxed m=0 potential = -2.515 eV
Correction at relaxed occupation = 1.0305 eV
Input rough 3d spin-orbit constant = 0.1 eV
Spin-orbit splitting of a free d level = 0.25 eV
Input rough band gap = 2 eV; temperature = 300 K
Thermal energy kT = 0.0259 eV
Thermal factor exp(-gap/2kT) = 1.6e-17
\end{verbatim}
